**Breakdown of electroneutrality at the limiting current (Smyrl–Newman scaling)**

**1. Premises and conventions**

• A flat cathode lies at x = 0; x points into the solution. At x = δ the solution is well mixed, with concentration c* of each ion. The state is steady, and there is no convection for 0 < x < δ.
• The electrolyte is dilute and binary, with ions of charge +1 and −1. The cation reacts at the cathode. The anion does not react, so its flux is zero.
• The permittivity ε, the cation diffusivity D and the temperature T are uniform. The cation mobility is u = D/φT (Einstein relation), with the thermal voltage φT = kB·T/q, where q is the elementary charge.
• No other ions are counted. In water this leaves out the ions of its self-ionisation.
• φ is the potential, ψ = φ/φT, g = dψ/dx. A prime means d/dx. The cathodic current density i is counted positive, and J = i/(F·D).
• The bulk Debye length is defined by λD² = ε·φT/(2F·c*). It is taken as small: λD ≪ δ.

The Nernst–Planck equations and Poisson's equation read

c₊′ + c₊·g = J  (1)
c₋′ − c₋·g = 0  (2)
g′ = −(c₊ − c₋)/(2c*·λD²)  (3)

In (3), ε·φ″ = −F(c₊ − c₋) was divided by ε·φT, and F/(ε·φT) = 1/(2c*·λD²) was used.

**2. The electroneutral profile**

Put c₊ = c₋ = c. Equation (2) gives c·g = c′. Equation (1) then becomes 2c′ = J, so c is linear in x. With c(δ) = c*,

c = c* − J(δ − x)/2.

A concentration cannot be negative, so the largest current this profile allows is the one with c(0) = 0:

J = 2c*/δ, i_lim = 2F·D·c*/δ  (4)
c = c*·x/δ, g = c′/c = 1/x  (5)

The factor 2 in i_lim comes from migration: by c·g = c′ it carries as much cation flux as diffusion.

**3. Where the profile contradicts itself**

*Debye-length argument.* With the local concentration (5), the local Debye length is

λ(x) = √(ε·φT/(2F·c)) = λD·√(δ/x).

It grows towards the cathode, while the distance x to the cathode shrinks. They are equal when λD²·δ/x = x², that is at

**x_s = λD^(2/3)·δ^(1/3)**  (6)

*Charge argument.* Insert g = 1/x into (3). Since g′ = −1/x², the neutral field requires the charge

c₊ − c₋ = 2c*·λD²/x².

Divide by the total ion concentration 2c*·x/δ of the same profile:

(c₊ − c₋)/(c₊ + c₋) = λD²·δ/x³ = (x_s/x)³  (7)

At x = 2x_s the required charge fraction is 1/8; at x = x_s it is 1. For x < x_s it would exceed 1, which is impossible with c₋ ≥ 0. Neutrality is therefore consistent for x ≫ x_s and fails at x ~ x_s.

**4. The full equations contain the same length**

Let s = c₊ + c₋. Add (1) and (2), and replace c₊ − c₋ by −2c*·λD²·g′:

s′ = J + 2c*·λD²·g·g′.

The last term is the derivative of c*·λD²·g². Integration gives

s = J·x + K + c*·λD²·g²  (8)

with a constant K. Now subtract (2) from (1):

(c₊ − c₋)′ + s·g = J.

With (3) and (8) this is one equation for the field:

2c*·λD²·g″ = g·(J·x + K + c*·λD²·g²) − J  (9)

*The constant at the limiting current.* Take J = 2c*/δ. At x = δ we have s = 2c* and, from (5), g = 1/δ. Then (8) gives K = −c*(λD/δ)². At x ~ x_s the term J·x is of order c*·x_s/δ = c*(λD/δ)^(2/3). The ratio of |K| to it is of order (λD/δ)^(4/3), so K is dropped for λD ≪ δ.

*Scaling.* Set x = x_s·ξ and g = G(ξ)/x_s. Divide (9) by 2c*:

(λD²/x_s³)·G″ = ξ·G/δ + (λD²/x_s³)·G³/2 − 1/δ,

where primes on G mean d/dξ. By (6), λD²/x_s³ = 1/δ. Every term carries 1/δ, which cancels:

G″ = ξ·G + G³/2 − 1  (10)

No parameter is left. The solution sought joins the neutral field, G → 1/ξ for large ξ. To find the first correction, try G = 1/ξ + A/ξ⁴. The terms of order ξ⁻³ in (10) give 2 = A + 1/2, hence A = 3/2 and

G = 1/ξ + 3/(2ξ⁴) + …  (11)

The relative correction to the field is 3/(2ξ³), of order one at ξ ~ 1. If the electrode prescribes G(0) = G₀, the width of the space-charge layer is x_s times a number that depends on G₀. This makes (6) the width scale of the layer.

**5. Microelectrode: δ is replaced by the radius**

Take a hemispherical cathode of radius a on an insulating plane, with c → c* far away. Let r be the distance from the centre and y = r − a. In the neutral solution r²·dc/dr is constant. With c(a) = 0,

c = c*(1 − a/r) = c*·y/(a + y).

For y ≪ a this is c*·y/a, which is (5) with δ → a. The surface gradient is c*/a, so i_lim = 2F·D·c*/a.

The condition λ(y) = y now reads y³ = λD²(a + y). Write y = η·λD^(2/3)·a^(1/3):

η³ = 1 + (λD/a)^(2/3)·η  (12)

For λD ≪ a, η → 1 and

**y_s = λD^(2/3)·a^(1/3)**  (13)

In the layer, curvature adds terms of the form (2/r)·d/dy to d²/dy². Their relative size is of order y_s/a = (λD/a)^(2/3), so (10) also holds there to leading order.

**6. Above the limit: the depleted layer**

Let J > 2c*/δ. Write the constant in (8) as K = −J·L, which defines a length L:

s = J(x − L) + c*·λD²·g²  (14)

*Neutral part, x > L.* Here c = J(x − L)/2 and g = 1/(x − L). The g² term in (14) is dropped at x = δ for λD ≪ δ − L. Then s(δ) = 2c* gives

J = 2c*/(δ − L), i/i_lim = δ/(δ − L)  (15)

*Depleted part, x < L.* The first term of (14) is negative, so the field term must balance it. Define ℓ³ = λD²(δ − L). Dropping s in (14) leaves c*·λD²·g² = J(L − x), or with (15)

g = √(2(L − x)/ℓ³)  (16)

The positive root is taken because cations move towards the cathode.

*Consistency.* Differentiating g² gives −2c*·λD²·g·g′ = J. By (3) this says (c₊ − c₋)·g = J: the charge carries the current by migration. Three checks follow.

• Anions: (2) integrates to c₋ ∝ exp(ψ). By (16), ψ falls from x₁ to x < x₁ by (2√2/3)·[((L − x)/ℓ)^(3/2) − ((L − x₁)/ℓ)^(3/2)]. Anions thus decay exponentially towards the cathode, and c₊ = J/g remains.
• Dropped s: s/(J(L − x)) = 1/((L − x)·g) = (1/√2)·(ℓ/(L − x))^(3/2).
• Dropped diffusion: c₊′/J = −g′/g² = (1/(2√2))·(ℓ/(L − x))^(3/2).

All three support (16) for L − x ≫ ℓ. The premise for the whole layer is therefore L ≫ ℓ.

*Voltage.* Let V be the potential drop between x = 0 and x = L. Take the cation concentration at the surface as J/g(0), so that no further boundary layer adds to V. Then

V/φT = ∫₀ᴸ g dx = (2√2/3)·(L/ℓ)^(3/2)  (17)

Square this and insert ℓ³ = λD²(δ − L) = 2c*·λD²/J:

J = (9/4)·c*·λD²·(V/φT)²/L³.

Multiply by F·D, and use 2F·c*·λD² = ε·φT and D = u·φT:

**i = (9/8)·ε·u·V²/L³**  (18)

This is the Mott–Gurney form, with the depleted width L as the thickness.

*Growth.* L is not fixed independently of V. Equating (15) and (18), or squaring (17), gives

L³/(1 − L/δ) = (9/8)·λD²·δ·(V/φT)² = (9/8)·x_s³·(V/φT)²  (19)

The left side rises with L, so the layer widens as V rises, and by (15) the current rises too. For ℓ ≪ L ≪ δ,

L = (9/8)^(1/3)·x_s·(V/φT)^(2/3)  (20)

The length x_s from the limiting current thus also sets the scale of the depleted layer above it.

**7. Illustration: proton reduction from dilute strong acid**

A flat metal film on a wafer is the cathode in pure water with 0.01 mol/m³ (10 µM) of fully dissociated strong acid at 298.15 K. The reaction is 2H⁺ + 2e⁻ → H₂; the hydrogen stays dissolved and carries no current. Assumed parameters of the model are the relative permittivity 80, the proton diffusivity 9 × 10⁻⁹ m²/s and the diffusion-layer thickness δ = 10 µm. The results belong to this model.

*At the limit*

• Thermal voltage: φT = 25.7 mV.
• Bulk Debye length: λD = 97.1 nm.
• Limiting current density, (4): i_lim = 1.74 A/m².
• Space-charge scale, (6): x_s = 455 nm, which is 4.69 λD and 0.0455 δ.
• Neutral concentration (5) at x_s: 0.455 µM.

For a hemisphere whose radius a equals this δ, (13) gives the same length. The root of (12) gives 462 nm.

*Above the limit*

Let the depleted layer take V = 0.5 V. Equation (19) is solved for L:

• Depleted width: L = 3.04 µm.
• Current density, (18): i = 2.49 A/m², which is 1.44 i_lim.
• Premise L ≫ ℓ: L/ℓ = 7.52. At x = 0 the dropped s amounts to 0.034 of J·L, and the dropped diffusion term to 0.017 of J.

In this model, neutrality at the limiting current fails over a distance several times the bulk Debye length. With 0.5 V across it, the depleted layer is more than five times as wide as x_s.